# Why UMP2 Energy Curves Have a Kink at the Coulson–Fischer Point

## What goes wrong

A potential curve computed with unrestricted second-order Møller–Plesset theory (UMP2) can be continuous and still have a sudden change of force. A geometry optimizer then meets two different gradients on the two sides of one point. A force constant from finite differences centred on that point grows without limit as the step is reduced, and no smooth fit through the point can reproduce both one-sided slopes. When the symmetry breaking sets in continuously, the underlying unrestricted Hartree–Fock (UHF) curve shows no such break in its slope.

The place is the Coulson–Fischer point, where the lowest UHF solution stops being the restricted (RHF) one and acquires different orbitals for the two spins. The Hubbard dimer shows the effect in closed form. At $U=2t$ the slope $dE/dU$ of its UMP2 energy jumps from $1/4$ to $7/8$, whereas the exact slope is smooth and equals about $0.276$.

A short explanation is that the orbitals change nonanalytically and that MP2 is not stationary with respect to them. This needs one refinement. At the Coulson–Fischer point itself the MP2 energy *is* stationary in the symmetry-breaking parameter. What it lacks is the vanishing curvature that the Hartree–Fock energy has there.

## The model and its mean-field solution

Two electrons, one of each spin, occupy two sites:

$$H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t>0,\ U>0 .$$

Energies are in units of $t$ unless stated otherwise. UHF means the lowest determinant with one spin-up and one spin-down orbital.

Let $p=n_{1\uparrow}-n_{2\uparrow}$ and $q=n_{1\downarrow}-n_{2\downarrow}$. The spin-up site densities are $(1\pm p)/2$, so the hopping energy of that orbital is $-2t\sqrt{n_{1\uparrow}n_{2\uparrow}}=-t\sqrt{1-p^2}$ when its two amplitudes have the same phase. A relative phase $\varphi$ multiplies this by $\cos\varphi$ and cannot lower it. The repulsion is

$$\frac U4\left[(1+p)(1+q)+(1-p)(1-q)\right]=\frac U2(1+pq).$$

Since $(p+q)^2\ge0$, we have $pq\ge-(p^2+q^2)/2$, and therefore

$$E\ \ge\ \tfrac12\left[f(p)+f(q)\right],\qquad f(m)=-2t\sqrt{1-m^2}+\frac U2(1-m^2).$$

Equality holds for $q=-p$. The minimum is thus reached with opposite polarizations, $p=m$ and $q=-m$, and the energy to minimize is $E_{\rm HF}(m)=f(m)$. The number $m$ is the staggered moment.

With $s=\sqrt{1-m^2}$, which lies between 0 and 1, $E_{\rm HF}=-2ts+Us^2/2$. This is a convex parabola in $s$ with its minimum at $s=2t/U$. If $U\le2t$, that value is not below 1, and the best allowed choice is $s=1$. Hence

$$m=0\quad(U\le2t),\qquad m^2=1-\frac{4t^2}{U^2}\quad(U>2t).$$

Inserting $s$ gives

$$E_{\rm UHF}=-2t+\frac U2\quad(U\le2t),\qquad E_{\rm UHF}=-\frac{4t^2}{U}+\frac{2t^2}{U}=-\frac{2t^2}{U}\quad(U>2t).$$

Both expressions equal $-t$ at $U=2t$. Their slopes, $1/2$ and $2t^2/U^2$, both equal $1/2$ there. The second derivative jumps from $0$ to $-4t^2/U^3=-1/(2t)$. The moment is more singular: just above the point $m^2\simeq(U-2t)/t$, so $m$ rises as a square root with infinite initial slope.

## The second-order energy

Write the occupied spin-up orbital as $(c,d)$ with $c^2-d^2=m$ and $2cd=s$. Its virtual partner is $(-d,c)$. For spin down the occupied orbital is $(d,c)$ and the virtual one $(-c,d)$. The coupling of the UHF determinant to the doubly excited one is

$$K=U\left[(-d)(c)(-c)(d)+(c)(d)(d)(c)\right]=2Uc^2d^2=\frac{Us^2}{2}.$$

The spin-up Fock operator contains the hopping and the potential $Un_{i\downarrow}$, which is $U(1-m)/2$ on site 1 and $U(1+m)/2$ on site 2. The hopping expectation value is $-2tcd=-ts$ in the occupied orbital and $+ts$ in the virtual one. Going from occupied to virtual changes the density by $-m$ on site 1 and $+m$ on site 2. The difference of the diagonal Fock elements is therefore

$$\Delta=2ts-m\,\frac{U(1-m)}2+m\,\frac{U(1+m)}2=2ts+Um^2 .$$

The off-diagonal Fock element, which is also the coupling to a single excitation, is

$$F_{vo}=-t(c^2-d^2)+cd\,Um=m\left(\frac{Us}{2}-t\right).$$

It vanishes on both solutions, since either $m=0$ or $s=2t/U$. This is Brillouin's theorem, and mirror symmetry gives the same for spin down. Only the double excitation contributes. With the sum of Fock operators as zeroth-order Hamiltonian, the double lies $2\Delta$ above the reference, so

$$E_2=-\frac{K^2}{2\Delta}.$$

For $U\le2t$, $K=U/2$ and $\Delta=2t$. For $U>2t$, $K=2t^2/U$ and $\Delta=4t^2/U+U(1-4t^2/U^2)=U$. Thus

$$E_2=-\frac{U^2}{16t}\quad(U\le2t),\qquad E_2=-\frac{2t^4}{U^3}\quad(U>2t).$$

Both equal $-t/4$ at $U=2t$, so the UMP2 energy is continuous. The slopes are

$$\frac{dE_2}{dU}=-\frac{U}{8t}\to-\frac14\ \text{ from below},\qquad\frac{dE_2}{dU}=\frac{6t^4}{U^4}\to\frac38\ \text{ from above}.$$

Adding the UHF slope $1/2$ gives $1/4$ and $7/8$. The whole jump of $5/8$ comes from $E_2$.

## Why Hartree–Fock escapes and MP2 does not

Treat the energies as functions of $U$ and $m$. The expression $E_2(U,m)=-K^2/(2\Delta)$ serves for moments off the solutions as well. Singles are omitted from it. Their contribution is proportional to $F_{vo}^2$, which vanishes on the solutions together with its first derivatives, so including them would not alter the argument.

Along the broken-symmetry branch the chain rule gives

$$\frac{dE_{\rm HF}}{dU}=\frac{\partial E_{\rm HF}}{\partial U}+\frac{\partial E_{\rm HF}}{\partial m}\frac{dm}{dU},\qquad
\frac{dE_2}{dU}=\frac{\partial E_2}{\partial U}+\frac{\partial E_2}{\partial m}\frac{dm}{dU}.$$

In the first equation $\partial E_{\rm HF}/\partial m=0$ everywhere on the branch, because $m$ was chosen by minimization. The last term is absent however fast $m$ changes, and the remaining partial derivative is continuous.

In the second equation $\partial E_2/\partial m$ is not zero on the branch. It does tend to zero at the Coulson–Fischer point, because reversing all spins changes $m$ to $-m$ and leaves $E_2$ unchanged. At the same time $dm/dU$ diverges. One factor vanishes like $m$, the other grows like $1/m$, and the product has a finite limit:

| $U/t-2$ | $\partial E_2/\partial m$ (units of $t$) | $dm/dU$ (units of $1/t$) | product |
|---|---|---|---|
| 0.1 | 0.356 | 1.42 | 0.505 |
| 0.01 | 0.124 | 4.94 | 0.611 |
| 0.001 | 0.0395 | 15.8 | 0.624 |

The limit follows without a product of zero and infinity if $y=m^2$ is used as the variable. Then $K=U(1-y)/2$ and $\Delta=2t\sqrt{1-y}+Uy$. At $y=0$ their derivatives are $K'=-U/2$ and $\Delta'=U-t$, so

$$\left.\frac{\partial E_2}{\partial y}\right|_{y=0}=-\frac{KK'}{\Delta}+\frac{K^2\Delta'}{2\Delta^2}
=\frac{U^2}{8t}+\frac{U^2(U-t)}{32t^2}.$$

At $U=2t$ the two terms are $t/2$ and $t/8$. From $y=1-4t^2/U^2$ one has $dy/dU=8t^2/U^3=1/t$ at the point. The jump is

$$\left(\frac t2+\frac t8\right)\frac1t=\frac58 .$$

Both terms have a direct meaning. As the electrons localize on opposite sites, the coupling to the double excitation falls, which contributes $1/2$ to the total jump of $5/8$. The gap between occupied and virtual levels widens, which contributes the remaining $1/8$. Both reduce the magnitude of the correlation energy. UHF now describes part of the avoidance of the two electrons by breaking the symmetry, and in this model second-order theory withdraws correlation energy faster than the UHF energy gains from the breaking: near the point the loss is linear in $U-2t$, the gain quadratic.

## The same mechanism beyond the dimer

Let $\lambda$ be any smooth control parameter, such as a bond length, and let the symmetry breaking be described by one amplitude $m$ whose sign does not affect the energies. To leading order near the point,

$$E_{\rm HF}=E_0+\frac a2m^2+\frac b4m^4,\qquad E_2=e_0+\frac{e_2}{2}m^2,$$

where $b>0$, and $a$ passes linearly through zero with derivative $a'$. Minimization gives $am+bm^3=0$, hence $m^2=-a/b$ where $a<0$. Substitution yields

$$E_{\rm HF}=E_0-\frac{a^2}{4b},\qquad E_2=e_0-\frac{e_2a}{2b}.$$

The mean-field correction is quadratic in $a$, so its slope $-aa'/(2b)$ vanishes at the point. The correction to $E_2$ is linear in $a$ and changes the slope by

$$\left(\frac{dE_2}{d\lambda}\right)_{\rm broken}-\left(\frac{dE_2}{d\lambda}\right)_{\rm symmetric}=-\frac{e_2a'}{2b}.$$

This is the refinement in general form. Both energies are even in $m$, but the coefficient of $m^2$ in $E_{\rm HF}$ is zero at the point by the definition of the instability. Nothing forces $e_2$ to be zero there.

For the dimer, $\sqrt{1-m^2}=1-m^2/2-m^4/8-\dots$ gives

$$E_{\rm HF}=-2t+\frac U2+\left(t-\frac U2\right)m^2+\frac t4m^4+\dots,$$

so $a=2t-U$, $a'=-1$ and $b=t$. With $e_2=2\,\partial E_2/\partial y=5t/4$, the formula returns $5/8$.

The result has conditions. The calculation must follow the lowest UHF solution. In a molecule the spin-symmetric orbital rotations also respond, at order $m^2$, so $b$ and $e_2$ must be the coefficients obtained with those rotations relaxed at each $m$. The relaxation lowers $b$, and it changes $e_2$ because $E_2$ is not stationary in these rotations; coefficients taken along the unstable mode alone give the jump only approximately. The dimer has no such response, because its mirror symmetry leaves $m$ as the only variable. The orbital gap must stay open, so that $E_2$ is smooth in $m$. The coefficient $a$ must cross zero with nonzero slope, and $e_2$ must not vanish. If $b<0$, the equation $m^2=-a/b$ has no real solution where $a<0$. The expansion then does not describe a continuous onset of the moment, and the formula for the jump does not apply.

Two controls separate the causes. If $m$ is held at zero, $E_2$ has slope $-1/4$ on both sides and there is no kink. If a staggered field $h$ adds $-2hm$ to the mean-field energy, the stationary condition becomes $am+bm^3=2h$. For $h>0$ and the solution with $m>0$, the curvature is $a+3bm^2=2h/m+2bm^2>0$. It never vanishes, so the moment is a smooth function of $U$. With $h=0.01\,t$ the moment at $U=2t$ is $0.27$, and the slope of $E_2$ is $0.132$ on both sides. The kink has become a rounded crossover.

## How large the effect is

The exact energy provides the reference. The even covalent state $(|1,2\rangle+|2,1\rangle)/\sqrt2$ has zero interaction energy, and the even ionic state $(|1,1\rangle+|2,2\rangle)/\sqrt2$ has energy $U$; the labels give the sites of the up and down electrons. Each covalent configuration reaches both ionic ones by one hop, so the coupling is $-2t$. The lower eigenvalue of this $2\times2$ matrix is

$$E_{\rm exact}=\frac{U-\sqrt{U^2+16t^2}}{2}.$$

The two odd combinations have energies $0$ and $U$ and lie higher. The following energies are in units of $t$:

| $U/t$ | $m$ | UHF | $E_2$ | UMP2 | exact |
|---|---|---|---|---|---|
| 1.5 | 0 | −1.250 | −0.141 | −1.391 | −1.386 |
| 2.0 | 0 | −1.000 | −0.250 | −1.250 | −1.236 |
| 2.5 | 0.6 | −0.800 | −0.128 | −0.928 | −1.108 |

At $U=2.5\,t$ the arithmetic is short: $K=0.8\,t$ and $\Delta=2.5\,t$, so $E_2=-0.64\,t/5=-0.128\,t$. UMP2 lies $0.014\,t$ below the exact energy at the Coulson–Fischer point and $0.18\,t$ above it at $U=2.5\,t$.

The slope has a physical meaning of its own. For the exact ground state, $dE/dU$ is the total double occupancy $\langle n_{1\uparrow}n_{1\downarrow}+n_{2\uparrow}n_{2\downarrow}\rangle$. Two uncorrelated electrons spread evenly over the sites give $1/4+1/4=1/2$, and repulsion lowers the exact value to $0.276$ at $U=2t$. The UMP2 slope of $7/8$ just above the point would mean that repulsion had increased the double occupancy.

The direction of the kink is also wrong. For each fixed state the energy is linear in $U$, and the exact ground energy is the minimum over all states, so it is concave. An upward jump of slope violates concavity. The combination $E(1.9t)+E(2.1t)-2E(2t)$ is $-0.0009\,t$ for the exact energy and $+0.056\,t$ for UMP2.

To obtain a potential curve, keep $U$ fixed and let the hopping decay as $t=t_0e^{-x}$, where $x$ is a dimensionless stretch. Below the Coulson–Fischer point $\partial E_2/\partial t=U^2/(16t^2)=1/4$, and beyond it $\partial E_2/\partial t=-8t^3/U^3=-1$. Since $dt/dx=-t$, the slope jumps by

$$\left(-1-\frac14\right)(-t)=\frac{5t}{4}=\frac{5U}{8}.$$

For $U=0.8\,t_0$ the point lies at $x=\ln2.5\approx0.916$. The UMP2 slope $dE/dx$ rises there from $0.7\,t_0$ to $1.2\,t_0$, so the restoring force grows abruptly by about 70% of its value before the point. The UHF slope is $0.8\,t_0$ on both sides. Adding a smooth function of $x$, such as a repulsion between the cores, changes the slopes but not the jump.

## What to do about it

**Locate the point before using derivatives.** It is where the lowest eigenvalue of the RHF stability matrix for spin-symmetry breaking passes through zero; in the dimer this is $a=0$. A finite-difference signature is also available. With slopes $g_-$ and $g_+$ on the two sides, a central second difference with step $\delta$ gives, to leading order,

$$\frac{E(\lambda_c+\delta)+E(\lambda_c-\delta)-2E(\lambda_c)}{\delta^2}\simeq\frac{g_+-g_-}{\delta}.$$

A force constant that roughly doubles when the step is halved points to a kink. The doubling continues only while the step is large compared with the distance of the central point from $\lambda_c$. Once the step is smaller than that distance, the difference settles on the one-sided curvature, so a converged value does not exclude a kink nearby. Derivatives should be taken from one side, and fits should not cross the point.

**Expect difficult orbital response just beyond it.** An analytic UMP2 gradient needs the response of the orbitals, or an equivalent linear solve. In the dimer, differentiating $\partial E_{\rm HF}/\partial m=0$ along the branch gives

$$\frac{dm}{dU}=-\frac{\partial^2E_{\rm HF}/\partial m\,\partial U}{\partial^2E_{\rm HF}/\partial m^2}=\frac{m}{2t/s^3-U}.$$

With $s=2t/U$ the denominator is $U(U^2-4t^2)/(4t^2)$, which tends to zero at the point. Small errors in the converged orbitals are then amplified. Tight convergence helps to obtain the correct one-sided gradient, but it does not remove the kink, which belongs to the method.

**Stay on the restricted branch only for moderate stretching.** In the dimer, restricted MP2 has no kink, and at $U=2.5\,t$ its energy is $-0.75\,t-0.391\,t=-1.141\,t$. It lies $0.032\,t$ below the exact value, a much smaller error than that of UMP2. The restricted branch fails at long distance, however: as $t\to0$ at fixed $U$, $E_2=-U^2/(16t)$ diverges. UMP2 then tends to the correct limit of zero, although its leading term $-2t^2/U$ is half the exact $-4t^2/U$. Changing from one branch to the other at a later point is no remedy. In the dimer the UMP2 energy lies above the restricted one for every $U>2t$, so the switch replaces the kink by a step in the energy; at $U=2.5\,t$ the step would be $0.21\,t$. In a molecule the two curves can cross again at a longer distance. A switch at such a crossing avoids the step, but the two slopes in general differ there, so the kink is only moved.

**For a curve through the whole region, use an energy that is stationary in all its parameters.** If $W(\lambda,z)$ is stationary in its parameters $z$ along the solution, then $dW/d\lambda=\partial W/\partial\lambda$. The slope is continuous wherever $z$ and this partial derivative are continuous, even if $dz/d\lambda$ diverges. The continuity of $z$ is a real condition: a variational method that switches between separate solutions can still have a kink. For the dimer, variational mixing of the covalent and ionic states meets the requirement and is exact. In a molecule the corresponding starting point is a multiconfigurational wavefunction containing the bonding and antibonding orbitals of the stretched bond.

The closed forms for $m$, $E_{\rm UHF}$, $E_2$ and $E_{\rm exact}$, the one-sided slopes, the jump along the stretch curve and the staggered-field control were checked numerically against self-consistent diagonalization and explicit sums over states. $K$, $\Delta$, the expansion coefficients at $U=2t$ and the control with $m$ held at zero were checked from explicit matrix elements of the Hamiltonian and the Fock operator.

## Values computed for the example and the checks

```
Energies in units of t
U/t    m        E_UHF     E2        E_UMP2    E_exact
1.5  0.00000  -1.25000  -0.14062  -1.39062  -1.38600
2.0  0.00000  -1.00000  -0.25000  -1.25000  -1.23607
2.5  0.60000  -0.80000  -0.12800  -0.92800  -1.10850
U/t = 2.5: coupling K = 0.80000 t, gap = 2.50000 t
U/t = 2.5: E2 with m held at 0 = -0.39062 t
Slopes dE/dU at U = 2t (dimensionless): below, above
  UHF   0.5000  0.5000
  E2    -0.2500  0.3750
  UMP2  0.2500  0.8750
  exact 0.2764  0.2764
Jump of the E2 slope = 0.6250
UHF curvature below, above = -0.000, -0.500 1/t
Approach from above: d = U/t - 2; P = (dE2/dm)*(dm/dU)
d       m        dE2/dm (t)  dm/dU (1/t)  P
0.100  0.30491  0.35624     1.4165       0.5046
0.010  0.09963  0.12367     4.9442       0.6114
0.001  0.03161  0.03949     15.7936       0.6236
Expansion in m at U = 2t:
  dE2/d(m^2) from weaker coupling = 0.500 t
  dE2/d(m^2) from wider gap = 0.125 t
  e_2 = 1.250 t, b = 1.000 t, da/dU = -1.000
  jump from -e_2*(da/dU)/(2b) = 0.625
E2 slopes with m held at 0: -0.2500, -0.2500
Staggered field 0.01 t: m at U = 2t is 0.2665
  E2 slopes below, above = 0.1322, 0.1322
E(1.9t)+E(2.1t)-2E(2t): exact -0.00089 t, UMP2 0.05603 t
Stretch curve, U = 0.8 t0: Coulson-Fischer x = 0.9163
  UMP2 dE/dx below, above = 0.7000, 1.2000 t0
  UMP2 jump = 0.5000 t0
  UHF dE/dx below, above = 0.8000, 0.8000 t0
```
